# Thomas-Hopfield survival of a neutral donor among excess acceptors, part 2

A light pulse leaves all donors and acceptors in a semiconductor neutral at $t=0$. We ask what fraction $S(t)$ of the donors is still neutral at time $t$. Acceptors, of density $n$, are fixed, independently and uniformly placed, and in excess. Rates to different acceptors add, and electrons leave donors only by recombination. At donor-acceptor distance $r$ the pair rate is

$$
W(r)=W_0\,e^{-2r/a}, \tag{1}
$$

where $W_0$ is the prefactor of the exponential tail. In Gaussian units, the donor Bohr radius $a$ and electron energy $E$ (binding energy $-E$) are

$$
a=\frac{\varepsilon\hbar^2}{m^*e^2},\qquad
E=-\frac{\hbar^2}{2m^*a^2}=-\frac{e^2}{2\varepsilon a}. \tag{2}
$$

Here $\varepsilon$ is the dielectric constant and $m^*$ the effective mass; in masses, $m$ is the free-electron mass. $N_D$ is the donor density and $k_B$ Boltzmann's constant.

The Thomas-Hopfield law is

$$
S(t)=e^{-nv(t)}=\exp\left[-n\int\left(1-e^{-W(r)t}\right)d^3r\right]. \tag{5}
$$

With $\tau=W_0t$ and $x=2r/a$,

$$
S(t)=e^{-\eta g(\tau)},\qquad \eta=\frac{\pi na^3}{2}, \tag{6}
$$

$$
g(\tau)=\int_0^\infty x^2\left[1-\exp(-\tau e^{-x})\right]dx , \tag{7}
$$

$$
g(\tau)=2\sum_{k=1}^{\infty}\frac{(-1)^{k+1}\tau^k}{k!\,k^3}
=2\tau-\frac{\tau^2}{8}+\frac{\tau^3}{81}-\dots \tag{8}
$$

$$
g(\tau)=\frac13\left[M^3+\frac{\pi^2}{2}M+2\zeta(3)\right]+\delta,
\qquad M=\ln(W_0t)+\gamma . \tag{12}
$$

Here $\gamma=0.5772$, $2\zeta(3)=2.404$ and $0<\delta<2e^{-\tau}/\tau^3$. The leading term $M^3/3$ describes a sharp capture sphere of radius $R=aM/2$; the other terms in the bracket come from its soft edge.

The emission rate per initial donor is $I=-dS/dt$, and $k$ is the mean recombination rate of surviving donors:

$$
I(t)=S(t)\,k(t),\qquad k(t)=n\int W e^{-Wt}\,d^3r . \tag{14}
$$

The logarithmic slope $m(t)=-d\ln S/d\ln t=t\,k(t)$ is, apart from an exponentially small term,

$$
m=\eta\left(M^2+\frac{\pi^2}{6}\right). \tag{15}
$$

The mean lifetime is

$$
\bar t=\int_0^\infty t\left(-\frac{dS}{dt}\right)dt=\int_0^\infty S\,dt . \tag{16}
$$

### 11. A worked case

Take $\varepsilon=9.5$, $m^*=0.2\,m$, $n=10^{18}\ \mathrm{cm^{-3}}=10^{-3}\ \mathrm{nm^{-3}}$ and $W_0=5\times10^7\ \mathrm{s^{-1}}$. The donor density is $2\times10^{16}\ \mathrm{cm^{-3}}$, one donor for fifty acceptors, and the temperature is 10 K. These are round values in the rough regime of acceptor-doped GaN.

Equation (2) gives $a=2.514$ nm and a binding energy of 30.2 meV. Then

$$
\eta=\frac{\pi}{2}\times10^{-3}\times(2.514)^3=0.02495 .
$$

On average only $8\eta/3=0.067$ acceptors lie within one Bohr radius of a donor, so most donors must wait for a distant partner.

At the half-life $\eta g=\ln2$. Neglecting $\delta$, equation (12) becomes

$$
M^3+\frac{\pi^2}{2}M+2\zeta(3)=\frac{3\ln2}{\eta}=83.4 .
$$

The solution is $M=3.947$, for which the three terms on the left are 61.5, 19.5 and 2.4. Hence $\ln\tau=3.947-0.577=3.370$, $\tau=29.06$, and

$$
t_{1/2}=\frac{29.06}{5\times10^7\ \mathrm{s^{-1}}}=0.581\ \mu\mathrm{s}=581\ \mathrm{ns}.
$$

The edge terms are needed. Keeping only $M^3/3$ gives $S=0.600$ at this time instead of $0.500$. Replacing $M$ by $\ln\tau$ as well gives $0.728$.

The table follows the decay over two decades of time.

| $t/t_{1/2}$ | $S$ | $R$ (nm) | $m$ | $I$ ($\mathrm{s^{-1}}$) |
|---|---|---|---|---|
| 0.1 | 0.883 | 2.07 | 0.108 | $1.65\times10^6$ |
| 1 | 0.500 | 4.96 | 0.430 | $3.70\times10^5$ |
| 10 | 0.100 | 7.85 | 1.015 | $1.74\times10^4$ |

The apparent lifetime read from the slope of $\ln S$ is $1/k=t/m$. It is $0.0581/0.108=0.54\ \mu$s in the first row, $1.35\ \mu$s in the second and $5.7\ \mu$s in the third. After ten half-lives a tenth of the donors remain. A single exponential with the same half-life would leave $2^{-10}=0.001$.

The long tail also separates the mean lifetime from the half-life. Numerical integration of (16) gives $\bar t=2.67\ \mu$s, or 4.6 half-lives. For an exponential the ratio would be $1/\ln2=1.44$.

### 12. Comparison with random arrangements

The averaging can be tested without using equation (5). In a simulation, 1500 periodic boxes were each filled at random with 20 donors and 1000 acceptors at the density of the example. Every donor-acceptor pair received a random waiting time with rate $W(r)$. A donor, treated as if it were alone with the acceptors, decayed at the shortest of its waiting times.

The surviving fractions at 0.1, 1 and 10 half-lives were $0.8865\pm0.0018$, $0.5004\pm0.0029$ and $0.1027\pm0.0017$, where the errors are standard errors. The formula gives $0.8830$, $0.5000$ and $0.0997$. The first and last simulated values lie nearly two standard errors high, which is acceptable scatter for a sample of this size. The comparison could not reveal an error in $S$ of a few thousandths. The simulated mean lifetime, $2.67\pm0.05\ \mu$s, agrees with the integral.

### 13. Why the acceptors must be in excess

Each recombination removes a neutral acceptor as well as a neutral donor. Let $c$ be the initial ratio of donors to acceptors. When a fraction $S$ of the donors remains, the remaining fraction of acceptors is

$$
A=1-c(1-S).
$$

A simple estimate multiplies the loss rate by $A$, ignoring any correlation between which acceptors are used and where the surviving donors sit. With $z=nv(t)$ as the measure of elapsed time,

$$
\frac{dS}{dz}=-SA,\qquad \frac{dA}{dz}=c\frac{dS}{dz}=-cSA .
$$

Dividing the first equation by $S$ and the second by $A$, and subtracting,

$$
\frac{d}{dz}\ln\frac AS=A-cS=1-c .
$$

Both fractions start at one, so $S/A=E$ with $E=e^{-(1-c)z}$. Substituting $A=1-c+cS$ and solving for $S$,

$$
S=\frac{(1-c)E}{1-cE}. \tag{17}
$$

For $c\to0$ this returns $e^{-nv}$.

In the example $c=0.02$. At the half-life $z=\ln2$, $E=0.507$, and (17) gives $S=0.502$, a rise of $0.002$. The simulation was repeated with the same waiting times, now letting a pair recombine only if both partners were still neutral. The rise was $0.0019$ at one half-life and $0.0029$ at ten. Competition is a small correction here, at most 3 per cent of $S$ at these times.

With half as many donors as acceptors it is not. Equation (17) with $c=0.5$ gives $0.547$ and $0.187$ at the same two times. A simulation of 20 boxes with 500 donors and 1000 acceptors each gave $0.548$ and $0.199$, each with a standard error of about $0.004$, against $0.500$ and $0.100$ from the Thomas-Hopfield law. At the later time the law is wrong by a factor of two. The estimate (17) accounts for most of the change, though not all of it.

### 14. Sensitivity to the density

Some corrections, such as the donor anisotropy treated below, act like a change of $\eta$. At fixed $S$ the product $\eta g$ is fixed, so $d\ln\eta+d\ln g=0$. Since $d\ln g/d\ln\tau=m/(\eta g)$ and $\eta g=\ln2$ at the half-life,

$$
\frac{d\ln t_{1/2}}{d\ln\eta}=-\frac{\ln2}{m}=-\frac{0.693}{0.430}=-1.6 . \tag{18}
$$

This holds at fixed $W_0$. A one per cent error in the acceptor density shifts the half-life by 1.6 per cent, and a one per cent error in $a$, which enters as $a^3$, by nearly 5 per cent. By contrast, the half-life is simply proportional to $1/W_0$.

### 15. Effects left out, with their sizes

**Frozen-in attraction.** During growth donors and acceptors may be ionised and mobile. Opposite charges attract, and the arrangement is then no longer uniform. If it is in equilibrium at temperature $T_g$, the acceptor density near a donor is multiplied by the Boltzmann factor

$$
\exp\left(\frac{\ell}{r}e^{-r/\lambda}\right),\qquad
\ell=\frac{e^2}{\varepsilon k_BT_g},\qquad
\lambda=\sqrt{\frac{\varepsilon k_BT_g}{4\pi ne^2}} .
$$

Here $\lambda$ is the screening length due to the acceptors alone, all of them taken as ionised at $T_g$. Neutrality also requires mobile holes, nearly as many as the ionised acceptors, and these shorten it and weaken the effect. For $T_g=1300$ K, $\ell=1.35$ nm and $\lambda=7.67$ nm. Excluding distances below 0.3 nm, the half-life falls by 34 per cent, to $0.39\ \mu$s. Including the neutralising holes shortens $\lambda$ to 5.42 nm and reduces the fall to 29 per cent. These figures still treat the acceptors as independent of one another. Their mutual repulsion during growth makes large empty regions rarer and increases the fall again, to somewhat more than 30 per cent. The choice of the shortest distance matters too: with screening by the acceptors alone, the fall is 36 per cent for 0.2 nm and 32 per cent for 0.5 nm. These are estimates for impurities that equilibrate at that temperature, and the effect is the largest correction found here.

**Anisotropic donor.** Let the donor radius be $b$ along $z$ and $a$ across it, so that $r/a$ in (1) becomes $\sqrt{(x^2+y^2)/a^2+z^2/b^2}$. The substitution $z=(b/a)z'$ restores the isotropic integral and multiplies the volume element by $b/a$. Thus $a^3$ is replaced by $a^2b$. With $b=0.9\,a$, and $a$ and $W_0$ held fixed, the half-life rises by 19 per cent.

**Finite acceptor size.** A hole bound by 0.2 eV with mass $m_h=m$ has a wave function that decays over $a_A=\hbar/\sqrt{2m_hE_A}=0.436$ nm. Let $p=1/a$, $q=1/a_A$ and $D=q^2-p^2$. The functions $e^{-ps}/s$ and $e^{-qs}/s$ have Fourier transforms $4\pi/(k^2+p^2)$ and $4\pi/(k^2+q^2)$. Splitting their product into partial fractions shows that their overlap at separation $r$ is

$$
\frac{4\pi}{r}\,\frac{e^{-pr}-e^{-qr}}{D}.
$$

Because $e^{-ps}=-\partial_p(e^{-ps}/s)$, and likewise for $q$, applying $\partial_p\partial_q$ gives the overlap of two 1s functions up to normalisation. The part that decays slowly is

$$
\partial_p\partial_q\frac{e^{-pr}}{D}
=\left(\frac{2qr}{D^2}-\frac{8pq}{D^3}\right)e^{-pr}
=\frac{2qr}{D^2}\,e^{-pr}\left(1-\frac{4p}{Dr}\right).
$$

After division by $r$, the factor in front of the bracket is the pure exponential. The rate is therefore the pure exponential multiplied by $(1-4p/Dr)^2$. Here $4p/D=0.31$ nm, and at $r=R=4.96$ nm the reduction is 12 per cent. Integration with the full overlap, with $W_0$ held fixed as the tail prefactor, lengthens the half-life by 12.5 per cent.

**Thermal release.** In equilibrium, electron capture by ionised donors balances release from neutral ones. With capture coefficient $C$ and a spin degeneracy of two for the neutral donor, this fixes the release rate as

$$
\frac{C N_c}{2}\,e^{-E_D/k_BT},\qquad
N_c=2\left(\frac{m^*k_BT}{2\pi\hbar^2}\right)^{3/2},
$$

where $E_D$ is the donor binding energy. For a rough $C=10^{-6}\ \mathrm{cm^3/s}$ the rate at 10 K is about $4\times10^{-6}\ \mathrm{s^{-1}}$, which is negligible. It reaches $1/t_{1/2}$ near 35 K, and the smaller recombination rate $k$ at ten half-lives already near 29 K. A tenfold change in $C$ moves the first of these temperatures by 6 to 8 K. For these parameters the law is a low-temperature law and does not describe room-temperature operation.

**Donor overlap.** The value $N_D^{1/3}a=0.068$ means that $N_D^{-1/3}$ is about 15 Bohr radii. Randomly placed donors have closer neighbours than this: the mean distance to the nearest one is $0.554\,N_D^{-1/3}$, or about 8 Bohr radii. At that distance the donor function has fallen by a factor $e^{-8}\approx3\times10^{-4}$, but the overlap integral of two such functions, $e^{-\rho}(1+\rho+\rho^2/3)$ with $\rho=r/a$, is about $0.009$. Most donor states overlap little, yet about 15 per cent of the donors have a neighbour within about five Bohr radii, where the overlap exceeds $0.1$. The hopping rate itself has not been calculated, and its neglect remains an assumption, especially at late times.

### 16. Beside a real sample

The example resembles GaN with a shallow donor and a deeper acceptor, observed at low temperature. The donor radius and binding energy are of the right rough size. The prefactor $W_0$ is a chosen round number, so the half-life of $0.6\ \mu$s illustrates the model and is not a prediction for a particular sample. At an acceptor density of $10^{19}\ \mathrm{cm^{-3}}$, with the other parameters unchanged, $\eta=0.25$ and the half-life requires $g=2.78$. The series (8) then gives $\tau\approx1.5$, or about 30 ns. At this $\tau$ about three quarters of the integral (7) comes from $x<4$, that is, from acceptors within two Bohr radii. These distances are shorter than those that matter at the half-life of the example, and the pure exponential rate is less trustworthy there. Among the assumptions examined here, uniform placement moves the half-life of the example most, by roughly 30 to 35 per cent if the impurities equilibrated during growth.

The starting condition also matters in a measurement. If observation begins a time $t_0$ after the saturating pulse, the surviving fraction of the donors then present is $S(t_0+t)/S(t_0)$, and its initial rate is $k(t_0)$. Starting one half-life late lowers that rate from $2.5\times10^6$ to $0.430/0.581\ \mu\mathrm{s}=7.4\times10^5\ \mathrm{s^{-1}}$. A fit with equation (6) must therefore count time from the pulse. The numerical output below lists most of the values used in these notes.

## Computed results

```
dielectric constant 9.5, electron mass 0.2 m
acceptor density 1.0e+18 cm^-3
donor density 2.0e+16 cm^-3
rate prefactor W0 5.0e+07 s^-1; temperature 10 K
donor Bohr radius a 2.514 nm
donor binding energy 30.2 meV
eta = pi n a^3/2: 0.02495
initial decay rate pi n a^3 W0: 2.495e+06 s^-1
tau at half-life 29.06, ln tau 3.370, M 3.947
g at half-life 27.786
half-life 0.5813 us = 581.3 ns
mean lifetime 2.666 us; simulated 2.673 +- 0.053 us
S at half-life if g = (ln tau)^3/3: 0.728
S at half-life if g = M^3/3: 0.600
simulation: 1500 boxes, 20 donors and 1000 acceptors each
t = 0.1 half-lives = 0.0581 us:
  S formula 0.8830, simulated 0.8865 +- 0.0018
  capture radius 2.07 nm, slope -dlnS/dlnt 0.108
  emission rate per donor 1.645e+06 s^-1
  rise of S by donor competition 0.0001
  S with donors = half the acceptors 0.885
t = 1.0 half-lives = 0.5813 us:
  S formula 0.5000, simulated 0.5004 +- 0.0029
  capture radius 4.96 nm, slope -dlnS/dlnt 0.430
  emission rate per donor 3.695e+05 s^-1
  rise of S by donor competition 0.0019
  S with donors = half the acceptors 0.548
t = 10.0 half-lives = 5.8128 us:
  S formula 0.0997, simulated 0.1027 +- 0.0017
  capture radius 7.85 nm, slope -dlnS/dlnt 1.015
  emission rate per donor 1.741e+04 s^-1
  rise of S by donor competition 0.0029
  S with donors = half the acceptors 0.199
single exponential at 10 half-lives 0.00098
acceptor: energy 0.2 eV, mass 1.0 m, radius 0.436 nm
half-life, finite acceptor radius 0.6541 us (+12.5 %)
growth temperature 1300 K, closest distance 0.3 nm
attraction length 1.35 nm, screening length 7.67 nm
half-life, frozen-in attraction 0.3861 us (-33.6 %)
half-life, donor axis ratio 0.9: 0.6906 us (+18.8 %)
capture coefficient 1e-06 cm^3/s
thermal release rate at 10 K 4.4e-06 s^-1
release rate equals 1/half-life at 34.5 K
donor overlap N_D^(1/3) a = 0.068
```
